## Appendix: Edge pressure under an unloaded membrane overhang

**Model.** A wafer is a plate of bending stiffness $D$ on a Winkler pad of stiffness $k$. Its rim is taken as a straight free edge at $x=0$, with the plate extending to $x\to\infty$ and bending in $x$ alone. The deflection $w$ is positive into the pad, and the front (contact) pressure is $q=kw$. The back pressure $p$ is $p_0$ for $x>e$ and zero for $0\le x<e$. No other load acts.

### Wrong attempt

> **This argument is wrong.** Front pressure balances back pressure at each point:
> $$q(x)=p(x).$$
> The overhang has no back pressure, so $q=0$ for $0\le x<e$. The edge pressure is zero for every $e>0$, and the edge deficit is $p_0$.

### Symptom

Since $w=q/k$, the attempt makes the deflection jump by $p_0/k$ at $x=e$. An unbroken plate has continuous deflection.

### Faulty line

The faulty line is $q(x)=p(x)$. Balance of a plate element reads
$$D\,\frac{d^4w}{dx^4}=p-q .$$
Shear vanishes at the free edge and far inside, so integration gives $\int_0^\infty(p-q)\,dx=0$. The total forces balance, while bending stiffness transfers load into the overhang.

### Mended derivation

Let $b=(k/4D)^{1/4}$, $s=bx$ and $\theta=be$. With primes for $d/ds$,
$$\tfrac14 q''''+q=p,\qquad q''(0)=q'''(0)=0,$$
and $q\to p_0$ far inside, with its derivatives tending to zero.

Multiply by $\varphi=e^{-s}\cos s$, which satisfies $\varphi''''=-4\varphi$, $\varphi''(0)=0$ and $\varphi'''(0)=2$. Four integrations by parts leave
$$q(0)=2\int_0^\infty \varphi\,p\,ds=2p_0\int_\theta^\infty e^{-s}\cos s\,ds,$$
$$\boxed{q(0)=p_0e^{-be}(\cos be-\sin be)}$$

The edge deficit is $p_0-q(0)$. Using $\psi=e^{-s}(\cos s-\sin s)$ instead, with $\psi''(0)=2$ and $\psi'''(0)=0$, gives
$$q'(0)=-2\int_0^\infty\psi\,p\,ds=2p_0e^{-\theta}\sin\theta .$$

The overhang pressure is therefore
$$q=q(0)\cosh s\cos s+\tfrac12q'(0)(\cosh s\sin s+\sinh s\cos s).$$
Matching $q$ and its first three derivatives at $s=\theta$ gives, for $s\ge\theta$,
$$q=p_0\left[1-e^{-s}(A\cos s+B\sin s)\right],$$
$$A=\cosh\theta\sin\theta+\sinh\theta(\cos\theta-\sin\theta),\quad B=\sinh\theta\sin\theta .$$

For $0<\theta\le\pi/4$, the overhang formula is positive for $0<s\le\theta$. Farther in, $A,B\ge0$, and the bracket's subtracted term is at most
$$e^{-\theta}(A+B)\le e^{-\theta}(\cosh\theta+\sinh\theta)\cos\theta=\cos\theta<1 .$$
Thus, as $e$ grows from zero, contact pressure first vanishes at the edge, when $be=\pi/4$. Beyond this value the formula would require a tensile pad force.

### Size of the error

Take a 200 mm wafer with $e=$ 5 mm and $p_0=$ 20 kPa. The model assumes a wafer thickness of 0.725 mm, Young's modulus $E=$ 160 GPa and Poisson ratio $\nu=$ 0.25, with $D=Eh^3/[12(1-\nu^2)]$ for thickness $h$. A hard pad on a compliant subpad is represented by an assumed combined stiffness $k=$ 2 MPa/mm.

Then $be=$ 0.490, below $\pi/4$, and contact would first be lost at an overhang of 8.01 mm.

| Quantity | Wrong | Mended |
|---|---:|---:|
| Edge pressure (kPa) | 0 | 5.04 |
| Edge deficit (kPa) | 20 | 15.0 |
| Deflection jump at $x=e$ (µm) | 10 | 0 |

The attempt misses an edge pressure of 25.2 % of $p_0$ and overstates the deficit by 33.7 %.